# Zero-energy bound states of a circular graphene dot, from four sites upward

A circular potential step in graphene can hold a state at the energy of the Dirac point outside. This guide finds that state in a chain of four sites, extends the chain to an infinite outside region, and compares it with the continuum. At each **Predict** prompt, cover the lines below it and answer first.

## 1. The model and its conventions

A graphene sheet lies on Cu(111). Within a circle of radius $R$, the dot, the charge transfer between graphene and copper is assumed to differ from that outside, which shifts the Dirac point there. The model describes one valley by the massless Dirac Hamiltonian

$$H=v\,\boldsymbol\sigma\cdot\mathbf p+V(r),\qquad V=-V_0\ (r<R),\quad V=0\ (r>R),$$

with $V_0>0$. The copper enters through this potential alone: hybridisation with the metal, a band gap and intervalley scattering are set to zero. Energies $E$ are counted from the Dirac point outside. The step is 0.4 eV, and the velocity is an assumed 10⁶ m/s. Together they set the length

$$\ell=\frac{\hbar v}{V_0},$$

which equals 1.65 nm. All lengths and widths below belong to this model.

The total angular momentum $j$ is half-integer. Write the spinor as

$$\psi=\begin{pmatrix}e^{i(j-1/2)\varphi}\,a(r)\\ i\,e^{i(j+1/2)\varphi}\,b(r)\end{pmatrix}.$$

Then $H\psi=E\psi$ becomes

$$\hbar v\Big(b'+\frac{j+\frac12}{r}b\Big)=(E-V)\,a,\qquad -\hbar v\Big(a'-\frac{j-\frac12}{r}a\Big)=(E-V)\,b .$$

Take $j>0$ for now; section 7 treats $j<0$.

**Predict:** what happens to the two equations outside the dot at $E=0$?

Their right-hand sides vanish, so $a$ and $b$ decouple. The solutions are $a\propto r^{\,j-1/2}$ and $b\propto r^{-(j+1/2)}$. The first does not decay, so a bound state needs $a=0$ outside.

## 2. From radial equations to a chain

The same equations can be written as

$$\hbar v\,r^{-(j+1/2)}\frac{d}{dr}\big(r^{\,j+1/2}b\big)=(E-V)a,\qquad -\hbar v\,r^{\,j-1/2}\frac{d}{dr}\big(r^{-(j-1/2)}a\big)=(E-V)b .$$

Choose a radial step $d$. Place $a$ at $\rho_n=(n-\frac12)d$ and $b$ at $r_n=nd$, with $n=1,2,\dots$ Replace each derivative by the difference of neighbouring values divided by $d$. With $A_n=\sqrt{\rho_n}\,a(\rho_n)$, $B_n=\sqrt{r_n}\,b(r_n)$ and $\tau=\hbar v/d$, this gives

$$(E-V_n)A_n=\tau\Big[\Big(\frac{r_n}{\rho_n}\Big)^{j}B_n-\Big(\frac{r_{n-1}}{\rho_n}\Big)^{j}B_{n-1}\Big],$$

$$(E-V_n)B_n=\tau\Big[\Big(\frac{r_n}{\rho_n}\Big)^{j}A_n-\Big(\frac{r_n}{\rho_{n+1}}\Big)^{j}A_{n+1}\Big].$$

The coefficient linking any $A$ to any $B$ is the same in both equations, so the chain has a real symmetric Hamiltonian. Since $r_0=0$, no site $B_0$ is needed.

A cell is a pair $(A_n,B_n)$. The first $N$ cells form the dot and have $V_n=-V_0$; all others have $V_n=0$. The dot radius is defined as the position of the first $A$ site outside,

$$R=\rho_{N+1}=\big(N+\tfrac12\big)d .$$

## 3. Four sites

Take one dot cell and one outside cell. In the order $(A_1,B_1,A_2,B_2)$ the Hamiltonian is

$$H_4=\begin{pmatrix}-V_0&2^j\tau&0&0\\ 2^j\tau&-V_0&-(\frac23)^j\tau&0\\ 0&-(\frac23)^j\tau&0&(\frac43)^j\tau\\ 0&0&(\frac43)^j\tau&0\end{pmatrix}.$$

**Predict:** at $E=0$, which amplitude does the last row fix?

The last row reads $(\frac43)^j\tau A_2=0$, so $A_2=0$. This is the chain's form of "$a=0$ outside". The first two rows then involve the dot alone:

$$V_0A_1=2^j\tau B_1,\qquad V_0B_1=2^j\tau A_1 .$$

For $V_0>0$ they have a nonzero solution when

$$V_0=2^j\tau,\qquad A_1=B_1 .$$

If $V_0$ differs from this value, $A_1=B_1=0$, and the third row gives $B_2=0$ as well. The determinant says the same:

$$\det H_4=\Big(\frac43\Big)^{2j}\tau^2\big(4^j\tau^2-V_0^2\big).$$

The link $(\frac23)^j\tau$ between dot and outside is absent from the determinant. It does enter the state: the third row gives $B_2=2^{-j}B_1$, so

$$(A_1,B_1,A_2,B_2)\propto(1,\,1,\,0,\,2^{-j}).$$

With $R=\frac32d$, the condition in terms of the dot radius is

$$\frac{V_0R}{\hbar v}=\frac32\,2^{j}.$$

For $j=\frac32$ this is $3\sqrt2$, or 4.243, and the radius is 6.98 nm.

## 4. An infinite outside region

Now continue the chain without end.

**Predict:** does the bound-state condition change?

At $E=0$ the outside $B$ rows give $A_{n+1}=(\rho_{n+1}/\rho_n)^jA_n$. A nonzero $A_2$ would grow outward, and its squares could not be summed. Hence every outside $A_n$ vanishes, and the condition $V_0=2^j\tau$ stays as it was.

The outside $A$ rows give $r_n^{\,j}B_n=r_{n-1}^{\,j}B_{n-1}$, so

$$B_n=B_1\,n^{-j},\qquad b(r_n)=\frac{B_n}{\sqrt{r_n}}\propto r_n^{-(j+1/2)} .$$

The chain therefore reproduces the continuum power law at every site, whatever the step $d$.

**Predict:** for which $j$ can the state be normalized?

With $A_1=B_1=1$ the norm is

$$A_1^2+\sum_{n=1}^{\infty}B_n^2=1+\sum_{n=1}^{\infty}n^{-2j}=1+\zeta(2j)\qquad(2j>1).$$

For $j=\frac12$ the sum is the harmonic series, which diverges. For $j\ge\frac32$ it converges. The threshold for a bound state is thus $j=\frac32$.

At that threshold the dot cell carries the fraction $2/[1+\zeta(3)]$ of the weight, which is 0.908.

## 5. Two dot cells

A second dot cell resolves the radial motion more finely. Take $j=\frac32$ and again set the outside $A$ amplitudes to zero. With $\lambda=V_0/\tau$, eliminating $B_1$ and $B_2$ leaves

$$\lambda^2\begin{pmatrix}A_1\\A_2\end{pmatrix}=\begin{pmatrix}8&-\frac{8}{3\sqrt3}\\-\frac{8}{3\sqrt3}&\frac83\end{pmatrix}\begin{pmatrix}A_1\\A_2\end{pmatrix}.$$

**Predict:** how many positive step heights now give a zero-energy state?

The characteristic equation is $\lambda^4-\frac{32}{3}\lambda^2+\frac{512}{27}=0$, with

$$\lambda_\pm^2=\frac{16}{3}\Big(1\pm\frac1{\sqrt3}\Big).$$

There are two. Since $R=\frac52d$, they lie at $V_0R/(\hbar v)=\frac52\lambda_\pm$, that is, at 3.753 and 7.251.

## 6. The general statement

In the continuum at $E=0$, set $q=V_0/(\hbar v)$. The solution inside that is regular at the origin is

$$a=J_{j-1/2}(qr),\qquad b=J_{j+1/2}(qr).$$

This follows from $J_m'-\frac mxJ_m=-J_{m+1}$ and $J_{m+1}'+\frac{m+1}{x}J_{m+1}=J_m$ with $m=j-\frac12$.

**Predict:** which matching condition fixes $R$?

Both components are continuous at $R$. Outside, $a=0$ and $b\propto r^{-(j+1/2)}$. The amplitude of the outer tail matches $b$, and $a$ leaves the condition

$$J_{j-1/2}\!\left(\frac{V_0R}{\hbar v}\right)=0 .$$

The outside norm integral $\int_R^\infty r^{-2j}\,dr$ converges for $j\ge\frac32$ and diverges for $j=\frac12$, as in the chain.

For $j=\frac32$ the first positive root compares with the chain as follows.

| Description | $V_0R/(\hbar v)$ | $R$ (nm) |
|---|---|---|
| One dot cell | 4.243 | 6.98 |
| Two dot cells | 3.753 | 6.18 |
| 20 dot cells | 3.831 | 6.30 |
| Continuum, first root of $J_1$ | 3.832 | 6.31 |

The value for 20 cells agrees with the Bessel root to within two parts in a thousand. The chain and the continuum share three features at any $d$: the component that vanishes outside, the power law of the other one, and the threshold for normalization. The step $d$ affects the numerical value of $V_0R/(\hbar v)$.

It also affects the weight in the dot. At a root $x_0$ of $J_m$, with $m\ge1$, the continuum integrals are

$$\int_0^R\!\big(a^2+b^2\big)r\,dr=R^2J_{m+1}^2(x_0),\qquad \int_R^\infty\! b^2\,r\,dr=\frac{R^2J_{m+1}^2(x_0)}{2j-1}.$$

The fraction inside is therefore

$$P=\frac{2j-1}{2j},$$

which is $\frac23$ for $j=\frac32$. The one-cell chain gave 0.908.

## 7. The other signs

**Predict:** what does $j\to-j$ do to the state?

If $(a,b)$ solves the radial equations for $j$, then $(-b,a)$ solves them for $-j$. The two components exchange roles, and for either sign

$$J_{|j|-1/2}\!\left(\frac{V_0R}{\hbar v}\right)=0,\qquad |\psi|\propto r^{-(|j|+1/2)}\ (r>R),\qquad |j|\ge\tfrac32 .$$

A barrier $V=+V_0$ gives the same condition, because at $E=0$ the replacement $V_0\to-V_0$, $b\to-b$ leaves the radial equations unchanged.

## 8. Finite wave number outside

Return to the well with $j\ge\frac32$, and let $E=\hbar vk>0$. Outside, both components now oscillate at large $r$:

$$a=\cos\delta\,J_m(kr)-\sin\delta\,Y_m(kr),\qquad b=\cos\delta\,J_{m+1}(kr)-\sin\delta\,Y_{m+1}(kr).$$

Let $z=kR$, $x=V_0R/(\hbar v)+z$ and $f=J_m(x)/J_{m+1}(x)$. Continuity of $a/b$ gives

$$\cot\delta=\frac{f\,Y_{m+1}(z)-Y_m(z)}{f\,J_{m+1}(z)-J_m(z)} .$$

Define the resonance by $\cot\delta=0$, which means $f=Y_m(z)/Y_{m+1}(z)$.

**Predict:** if the dot is slightly too small for a zero-energy state, does the resonance lie above or below $E=0$?

For small $z$, $Y_m/Y_{m+1}\approx z/(2m)$. Near the root $x_0$, $f\approx-(x-x_0)$. Equating the two gives

$$z_r=\frac{2j-1}{2j}\left(x_0-\frac{V_0R}{\hbar v}\right).$$

A dot that is slightly too small has $z_r>0$, so its resonance lies above zero.

For the width, use $J_{m+1}Y_m-J_mY_{m+1}=2/(\pi z)$. At resonance the denominator of $\cot\delta$ equals $2/(\pi z_rY_{m+1})$. To first order in $z-z_r$ the numerator is $-\frac{2j}{2j-1}Y_{m+1}(z-z_r)$. Hence

$$\cot\delta\approx-\frac{2(E-E_r)}{\Gamma},\qquad \Gamma=\frac{\hbar v}{R}\,\frac{2j-1}{2j}\,\frac{4}{\pi z_r\,Y_{m+1}^2(z_r)} .$$

Here $\Gamma$ is the full width at half maximum of $\sin^2\delta$. Inserting $Y_{m+1}(z)\approx-\frac{m!}{\pi}(2/z)^{m+1}$ gives, to leading order in $k_rR$,

$$\boxed{\;\Gamma=\frac{\hbar v}{R}\,\frac{2j-1}{2j}\,\frac{2\pi}{[(j-\frac12)!]^2}\left(\frac{k_rR}{2}\right)^{2j}\;}$$

The factor $(2j-1)/(2j)$ is the weight $P$ inside the dot from section 6. For negative $j$, replace $j$ by $|j|$.

**Predict:** at fixed $R$ and $k_rR$, how does $\Gamma$ change from $j$ to $j+1$?

$$\frac{\Gamma_{j+1}}{\Gamma_j}=\frac{j\,(k_rR)^2}{(j+1)(4j^2-1)} .$$

Each unit of angular momentum brings a factor $(k_rR)^2$ and a coefficient that falls with $j$.

For numbers, place the resonance at an assumed outside energy $E_r$ of 10 meV and keep the step at 0.4 eV. The resonance condition then fixes the radius,

$$R=\frac{x_0\,\hbar v}{V_0+\frac{2j}{2j-1}E_r},$$

where $x_0$ is the first positive root of $J_{j-1/2}$.

| $j$ | $x_0$ | $R$ (nm) | $k_rR$ | $\Gamma$ (meV) |
|---|---|---|---|---|
| 3/2 | 3.832 | 6.08 | 0.0923 | 0.0446 |
| 5/2 | 5.136 | 8.19 | 0.124 | 9.43 × 10⁻⁵ |
| 7/2 | 6.380 | 10.2 | 0.155 | 1.62 × 10⁻⁷ |

Each row is narrower than the one above it by more than a factor of one hundred. As a check on the first row, solving $\cot\delta=\pm1$ numerically gives a full width of 0.0438 meV. The leading-order formula agrees with it to within one part in twenty.

## 9. Check yourself

**Question 1.** Use the four-site condition for $j=\frac52$ and compare it with the continuum.

*Answer.* The chain gives $V_0R/(\hbar v)=\frac32\,2^{5/2}=6\sqrt2$, or 8.485. The first root of $J_2$ is 5.136. The relative discrepancy is larger than for $j=\frac32$.

**Question 2.** For $j=\frac12$ and one dot cell, let the chain end after $M$ cells in total. What happens to the weight of the dot cell as $M$ grows?

*Answer.* The weight is $2/\big(1+\sum_{n=1}^{M}1/n\big)$. It tends to zero, because the harmonic sum grows without bound. Each finite chain has a zero-energy state, but the infinite one has no normalizable state at this $j$.

**Question 3.** At fixed $R$, the step is changed so that $k_r$ is halved. By what factor does the leading-order width for $j=\frac32$ fall?

*Answer.* Since $\Gamma\propto k_r^{2j}=k_r^3$, it falls by a factor of 8.